**Point-ion potential around an anion vacancy in rocksalt MgO**

The program examines the potential V left by point ions of charge ±q, at nearest distance d, after one anion is removed. Its average over a sphere of radius r < d is V_M = qM/d, where M is the Madelung constant; for q = 2 and d = 2.105 Å the output gives 23.909 V. The program asserts agreement between Ewald, series and finite-cube values of M, and between numerical sphere averages and the shell formula on both sides of the nearest-cation shell. It also asserts the quartic anisotropy coefficient, the sine form of the radial function inside the shell, and the potential shift caused by relaxation. Further assertions cover the constant average with disorder, a uniform field or induced dipoles, and the ion-cloud corrections. The output shows that V itself varies by almost 11 V among three directions at r = 0.6d, although its average stays fixed. Polarization around the empty vacancy is estimated at about −9.7 V. It exceeds in size the relaxation shift of about −6.3 V obtained for the assumed displacements of the two nearest shells, 5% outward for cations and 2% inward for anions; with 8% and 3% the two would be about equal. The printed vibrational spread of 1.69 V belongs to a finite cube of ions and is somewhat below the infinite-crystal value.

## Numerical check

```python
# RESULT UNDER TEST: around an anion vacancy in a rocksalt crystal of point ions
# (+q, -q, nearest distance d) the potential averaged over a sphere of radius
# r < d is constant and equals q*M/d (M = Madelung constant).  Outside the shell
#   Vbar(r) = q*M/d + sum over ions with R < r of q_i*(1/r - 1/R).
# "Reduced" quantities use d = 1 and q = 1.  V is the potential of a positive
# test charge; an electron has potential energy -V.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.spatial.distance import cdist
from scipy.special import erf, erfc
from pyscf import gto, scf, dft

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # volt * angstrom
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
q = 2.0
a = 4.21
d = a / 2
unit = q * COULOMB / d          # volts per reduced potential unit


def integer_grid(n):
    x = np.arange(-n, n + 1)
    g = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1).T
    return g[np.any(g != 0, axis=1)].astype(float)


def signs(g):
    return np.where(np.sum(g, axis=1).astype(int) % 2 == 0, -1.0, 1.0)


def neutral_cube(n):
    """Ions of a cube; those on faces, edges, corners count 1/2, 1/4, 1/8."""
    g = integer_grid(n)
    return g, signs(g) * 0.5 ** np.sum(np.abs(g) == n, axis=1)


def sphere(n):
    """Product quadrature on the unit sphere; weights add up to one."""
    mu, w = np.polynomial.legendre.leggauss(n)
    phi = (np.arange(2 * n) + 0.5) * np.pi / n
    m, p = np.meshgrid(mu, phi, indexing="ij")
    s = np.sqrt(1 - m**2)
    pts = np.stack([s * np.cos(p), s * np.sin(p), m], axis=-1).reshape(-1, 3)
    return pts, np.repeat(w / 2, 2 * n) / (2 * n)


def ewald_vacancy(points):
    """Reduced potential of the infinite crystal without the origin anion."""
    eta = 1.3
    ions = integer_grid(5)
    dist = cdist(points, ions)
    total = (erfc(eta * dist) / dist) @ signs(ions)
    r = np.linalg.norm(points, axis=1)
    safe = np.where(r > 0, r, 1.0)
    total += np.where(r > 0, erf(eta * safe) / safe, 2 * eta / np.sqrt(np.pi))
    odd = np.array([-5, -3, -1, 1, 3, 5])
    G = np.pi * np.array(np.meshgrid(odd, odd, odd)).reshape(3, -1).T
    G2 = np.sum(G**2, axis=1)
    return total - 4 * np.pi * np.cos(points @ G.T) @ (np.exp(-G2 / (4 * eta**2)) / G2)


# ---- Madelung constant by three roads
M = ewald_vacancy(np.zeros((1, 3)))[0]
cube, cube_charge = neutral_cube(8)
M_cube = np.sum(cube_charge / np.linalg.norm(cube, axis=1))
odd = np.arange(1, 30, 2)
M_series = 12 * np.pi * np.sum(
    1 / np.cosh(np.pi / 2 * np.sqrt(odd[:, None]**2 + odd[None, :]**2))**2)
assert abs(M - M_series) < 1e-9
assert abs(M - M_cube) < 2e-4      # finite cube, slow algebraic convergence
VM = M * unit

# ---- sphere average of the Ewald potential against the shell formula
shell_ions = integer_grid(6)
shell_R = np.linalg.norm(shell_ions, axis=1)
shell_sign = signs(shell_ions)


def shell_formula(r):
    r = np.atleast_1d(r)
    return M + np.minimum(0, 1 / r[:, None] - 1 / shell_R) @ shell_sign


full, w_full = sphere(80)
octant = np.all(full > 0, axis=1)            # cubic symmetry about the vacancy
dirs, w_dirs = full[octant], w_full[octant] / np.sum(w_full[octant])
K4 = np.sum(dirs**4, axis=1) - 0.6
radii = [0.3, 0.6, 0.9, 1.2, 1.57]
averages = []
for rho in radii:
    values = ewald_vacancy(rho * dirs)
    averages.append(w_dirs @ values)
    assert abs(averages[-1] - shell_formula(rho)[0]) < 1e-5
    if rho < 1:
        assert abs(averages[-1] - M) < 1e-5
    if rho == 0.6:
        c4_projected = w_dirs @ (values * K4) / (rho**4 * 16 / 525)
assert abs(w_dirs @ K4**2 - 16 / 525) < 1e-10

# ---- quartic anisotropy from its own lattice sum
g, charge = neutral_cube(12)
R = np.linalg.norm(g, axis=1)
x = g[:, 0] / R
c4 = 2.5 * np.sum(charge * (35 * x**4 - 30 * x**2 + 3) / 8 / R**5)
assert abs(c4 / c4_projected - 1) < 1e-3
axes = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
V_axes = ewald_vacancy(0.6 * axes) * unit

# ---- lowest s state of one electron in the averaged well (atomic units)
d_au = d / BOHR
h = 0.01
r = h * np.arange(1, 2000)
V_radial = q / d_au * shell_formula(r / d_au)
level, u = eigh_tridiagonal(1 / h**2 - V_radial, np.full(len(r) - 1, -0.5 / h**2),
                            select="i", select_range=(0, 0))
E, u = level[0], u[:, 0]
k = np.sqrt(2 * (E + VM / HARTREE))
inside = (r < d_au) & (r > 0.2)
ratio = u[inside] / np.sin(k * r[inside])
assert np.std(ratio) / abs(np.mean(ratio)) < 1e-3
fraction_inside = np.sum(u[r < d_au]**2)
mean_potential = np.sum(u**2 * V_radial) * HARTREE

# ---- relaxation of the two nearest shells
cation_out, anion_in = 0.05, 0.02
R_all = np.linalg.norm(shell_ions, axis=1)
near_c = shell_ions[np.isclose(R_all, 1)]
near_a = shell_ions[np.isclose(R_all, np.sqrt(2))]
dV_cation = len(near_c) * (1 / (1 + cation_out) - 1) * unit
dV_anion = -len(near_a) / np.sqrt(2) * (1 / (1 - anion_in) - 1) * unit
pts, w = sphere(40)


def average_of_charges(positions, charges, radius):
    return w @ ((1 / cdist(radius * pts, positions)) @ charges)


moved = (average_of_charges(near_c * (1 + cation_out), np.ones(6), 0.6)
         - average_of_charges(near_c, np.ones(6), 0.6)
         - average_of_charges(near_a * (1 - anion_in), np.ones(12), 0.6)
         + average_of_charges(near_a, np.ones(12), 0.6)) * unit
assert abs(moved - dV_cation - dV_anion) < 1e-6

# ---- film of five (001) planes, and the applied field
planes, bias = 5, 0.5
m = np.arange(-100, 101)
X, Y = np.meshgrid(m, m)
edge = 0.5 ** ((np.abs(X) == 100).astype(int) + (np.abs(Y) == 100))


def plane_sum(height):
    dist = np.sqrt(X**2 + Y**2 + height**2).astype(float)
    dist[dist == 0] = np.inf
    return np.sum(np.where((X + Y + height) % 2 == 0, -1, 1) * edge / dist)


layer = [plane_sum(j) for j in range(7)]
assert abs(layer[0] + 2 * sum(layer[1:]) - M) < 1e-4
V_middle = (layer[0] + 2 * sum(layer[1:3])) * unit
V_surface = sum(layer[:planes]) * unit
thickness = planes * d                       # angstrom
field = bias / thickness                     # volt per angstrom

# ---- disorder plus field: average stays equal to the central value
rng = np.random.default_rng(7)
g4, charge4 = neutral_cube(4)
sigma = 0.07                                 # angstrom, each component
shaken = g4 * d + rng.normal(0, sigma, g4.shape)
nearest = np.min(np.linalg.norm(shaken, axis=1))
center = q * COULOMB * np.sum(charge4 / np.linalg.norm(shaken, axis=1))
rad = 0.6 * nearest
avg = q * COULOMB * average_of_charges(shaken, charge4, rad) - w @ (field * rad * pts[:, 2])
assert abs(avg - center) < 1e-6
assert abs(center - VM) > 0.01               # the value itself does change
samples = []
for _ in range(3000):
    pos = g4 * d + rng.normal(0, sigma, g4.shape)
    samples.append(q * COULOMB * np.sum(charge4 / np.sqrt(np.sum(pos**2, axis=1))))
R4 = np.linalg.norm(g4, axis=1) * d
rms_formula = sigma * q * COULOMB * np.sqrt(np.sum(charge4**2 / R4**4))
rms_sampled = np.std(samples)
assert abs(rms_sampled / rms_formula - 1) < 0.06   # sampling error about 1.3 %

# ---- electronic polarization around the empty vacancy (net charge +q)
eps_optical = 3.0
cell = 2 * d**3
alpha = 3 * cell / (4 * np.pi) * (eps_optical - 1) / (eps_optical + 2)


def induced_dipoles(radius):
    pos = integer_grid(7)
    pos = pos[signs(pos) < 0] * d
    pos = pos[np.linalg.norm(pos, axis=1) < radius]
    n = len(pos)
    diff = pos[:, None] - pos[None]
    dist = np.linalg.norm(diff, axis=2)
    np.fill_diagonal(dist, np.inf)
    T = 3 * diff[:, :, :, None] * diff[:, :, None, :] / dist[:, :, None, None]**5
    T -= np.eye(3) / dist[:, :, None, None]**3
    matrix = np.eye(3 * n) / alpha - T.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    R3 = np.linalg.norm(pos, axis=1)[:, None]**3
    p = np.linalg.solve(matrix, (q * pos / R3).ravel()).reshape(n, 3)
    cluster = -np.sum(p * pos / R3) * COULOMB
    outer = (3 * (n + 1) * cell / (4 * np.pi)) ** (1 / 3)
    tail = -(1 - 1 / eps_optical) * q / outer * COULOMB
    return pos, p, cluster, cluster + tail


pos, p, cluster_small, V_pol_small = induced_dipoles(11.5)
sep = 0.6 * d * pts[:, None] - pos[None]
dip_avg = w @ np.sum(np.sum(sep * p, axis=2) / np.linalg.norm(sep, axis=2)**3, axis=1)
assert abs(dip_avg * COULOMB - cluster_small) < 1e-6
V_pol = induced_dipoles(14.5)[3]
assert abs(V_pol - V_pol_small) < 0.2        # cluster-size error of the estimate

# ---- finite ion clouds: deviation from the point-ion potential
watson_radius = d_au / M                     # inner potential equals VM


def ion_density(symbol, charge_, basis, watson):
    mol = gto.M(atom=symbol + " 0 0 0", charge=charge_, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    if watson:
        grid = dft.gen_grid.Grids(mol)
        grid.level, grid.prune = 5, None
        grid.build()
        ao = dft.numint.eval_ao(mol, grid.coords)
        dist = np.linalg.norm(grid.coords, axis=1)
        well = -q / np.maximum(dist, watson_radius)
        core = scf.hf.get_hcore(mol) + ao.T @ (ao * (grid.weights * well)[:, None])
        mf.get_hcore = lambda *args: core
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, mf.make_rdm1()


def cloud_excess(ion, s):
    """Ion potential minus that of a point ion, hartree, at distance s in bohr."""
    mol, dm = ion
    with mol.with_rinv_origin((0.0, 0.0, s)):
        electrons = np.sum(dm * mol.intor("int1e_rinv"))
    return (mol.atom_charge(0) - electrons - mol.charge) / s if False else \
        mol.atom_charge(0) / s - electrons - mol.charge / s


magnesium = ion_density("Mg", 2, "def2-tzvp", False)
oxide = ion_density("O", -2, "aug-cc-pvtz", True)
for ion, s in ((magnesium, 1.5), (oxide, np.sqrt(2) * d_au)):
    line = np.linspace(s, s + 20, 4001)
    ao = dft.numint.eval_ao(ion[0], np.outer(line, [0, 0, 1.0]))
    density = np.einsum("gi,ij,gj->g", ao, ion[1], ao)
    radial = np.trapezoid(4 * np.pi * line**2 * density * (1 / s - 1 / line), line) \
        if hasattr(np, "trapezoid") else \
        np.trapz(4 * np.pi * line**2 * density * (1 / s - 1 / line), line)
    assert abs(cloud_excess(ion, s) / radial - 1) < 5e-3
mu, w_mu = np.polynomial.legendre.leggauss(32)


def cloud_average(ion, count, R_ion, radius):
    s = np.sqrt(radius**2 + R_ion**2 - 2 * radius * R_ion * mu)
    return count * HARTREE * 0.5 * np.sum(w_mu * [cloud_excess(ion, t) for t in s])


clouds = [(rA, cloud_average(magnesium, 6, d_au, rA / BOHR),
           cloud_average(oxide, 12, np.sqrt(2) * d_au, rA / BOHR))
          for rA in (0.0, 1.0, 1.5)]

# ---- smaller effects
q_reduced = 1.7
expansion, dT = 1.2e-5, 350.0
dV_heat = VM * (1 / (1 + expansion * dT) - 1)

print(f"Input: lattice parameter {a:.2f} A, ion distance d {d:.3f} A, charge {q:.0f} e")
print(f"Coulomb constant e/(4 pi eps0): {COULOMB:.4f} V A")
print(f"Madelung constant: Ewald {M:.6f}, series {M_series:.6f}, cube {M_cube:.6f}")
print(f"Madelung potential V_M: {VM:.3f} V = {VM / HARTREE:.4f} hartree/e")
for rho, value in zip(radii, averages):
    print(f"Sphere average at r = {rho:.2f} d ({rho * d:.3f} A): quadrature "
          f"{value * unit:.3f} V, formula {shell_formula(rho)[0] * unit:.3f} V")
print("V at r = 0.6 d along 100, 110, 111: " + ", ".join(f"{v:.3f}" for v in V_axes) + " V")
print(f"Quartic coefficient c d^5/q: lattice sum {c4:.4f}, projected {c4_projected:.4f}")
print(f"Lowest s level, averaged point-ion well: {E * HARTREE:.2f} eV")
print(f"  kinetic energy inside the shell k^2/2: {k**2 / 2 * HARTREE:.2f} eV")
print(f"  probability inside the shell: {fraction_inside:.3f}")
print(f"  mean potential seen by the electron: {mean_potential:.2f} V")
print(f"Cations {100 * cation_out:.0f} % outward (rough): {dV_cation:.2f} V")
print(f"Anions {100 * anion_in:.0f} % inward (rough): {dV_anion:.2f} V")
print(f"Optical dielectric constant (rough): {eps_optical:.1f}; anion polarizability "
      f"{alpha:.2f} A^3")
print(f"Polarization, empty vacancy: {V_pol:.2f} V (smaller cluster {V_pol_small:.2f} V)")
print(f"Watson sphere radius for O2-: {watson_radius * BOHR:.3f} A")
for rA, v_mg, v_o in clouds:
    print(f"Ion-cloud correction at r = {rA:.1f} A: 6 Mg2+ {v_mg:.3f} V, 12 O2- {v_o:.3f} V")
print(f"V_M with reduced charge {q_reduced:.1f} e: {VM * q_reduced / q:.2f} V")
print(f"Film: {planes} planes, thickness {thickness / 10:.3f} nm, bias {bias:.1f} V, "
      f"field {field * 100:.2f} MV/cm")
print(f"Central potential: middle plane {V_middle:.3f} V, surface plane {V_surface:.3f} V")
print(f"Field term at the shell along the field: +/- {field * d:.3f} V, average zero")
print(f"Vibration {sigma:.2f} A per component (rough, 300 K, uncorrelated):")
print(f"  rms change of central potential: formula {rms_formula:.2f} V, "
      f"sampled {rms_sampled:.2f} V")
print(f"One disordered sample: centre {center:.3f} V, sphere average {avg:.3f} V")
print(f"Thermal expansion {expansion:.1e} /K (rough), 300 K to {300 + dT:.0f} K: "
      f"{dV_heat:.3f} V")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Input: lattice parameter 4.21 A, ion distance d 2.105 A, charge 2 e
Coulomb constant e/(4 pi eps0): 14.3996 V A
Madelung constant: Ewald 1.747565, series 1.747565, cube 1.747574
Madelung potential V_M: 23.909 V = 0.8786 hartree/e
Sphere average at r = 0.30 d (0.631 A): quadrature 23.909 V, formula 23.909 V
Sphere average at r = 0.60 d (1.263 A): quadrature 23.909 V, formula 23.909 V
Sphere average at r = 0.90 d (1.895 A): quadrature 23.909 V, formula 23.909 V
Sphere average at r = 1.20 d (2.526 A): quadrature 10.228 V, formula 10.228 V
Sphere average at r = 1.57 d (3.305 A): quadrature 5.626 V, formula 5.626 V
V at r = 0.6 d along 100, 110, 111: 31.759, 21.653, 20.885 V
Quartic coefficient c d^5/q: lattice sum 8.9465, projected 8.9465
Lowest s level, averaged point-ion well: -19.13 eV
  kinetic energy inside the shell k^2/2: 4.78 eV
  probability inside the shell: 0.889
  mean potential seen by the electron: 22.97 V
Cations 5 % outward (rough): -3.91 V
Anions 2 % inward (rough): -2.37 V
Optical dielectric constant (rough): 3.0; anion polarizability 1.78 A^3
Polarization, empty vacancy: -9.70 V (smaller cluster -9.71 V)
Watson sphere radius for O2-: 1.205 A
Ion-cloud correction at r = 0.0 A: 6 Mg2+ 0.000 V, 12 O2- 0.066 V
Ion-cloud correction at r = 1.0 A: 6 Mg2+ 0.004 V, 12 O2- 0.182 V
Ion-cloud correction at r = 1.5 A: 6 Mg2+ 0.220 V, 12 O2- 0.581 V
V_M with reduced charge 1.7 e: 20.32 V
Film: 5 planes, thickness 1.052 nm, bias 0.5 V, field 4.75 MV/cm
Central potential: middle plane 23.909 V, surface plane 23.006 V
Field term at the shell along the field: +/- 0.100 V, average zero
Vibration 0.07 A per component (rough, 300 K, uncorrelated):
  rms change of central potential: formula 1.69 V, sampled 1.68 V
One disordered sample: centre 22.887 V, sphere average 22.887 V
Thermal expansion 1.2e-05 /K (rough), 300 K to 650 K: -0.100 V
ALL CHECKS PASSED
```
